# The Pettifor–Liberman pressure formula

## Premises and result

Rydberg units are used: $\hbar^2/2m=1$, $e^2=2$, and lengths are in Bohr radii $a_0$. The crystal is non-magnetic, has one atom of nuclear charge $Z$ per cell, and is compressed at zero temperature without change of shape. Its electrons obey the non-relativistic Kohn–Sham equations in the local-density approximation, with exchange-correlation energy $\varepsilon_{xc}(\rho)$ per electron.

In the atomic-sphere approximation the cell is replaced by a neutral sphere of radius $s$ and volume $V=4\pi s^3/3$, in which the density $\rho(r)$ and the potential $v(r)$ are spherical. Different spheres do not interact electrostatically.

The partial wave $\phi_l(E,r)$ is the regular radial solution, normalised by $\int_0^s\phi_l^2r^2\,dr=1$. Written without arguments, $\phi_l$ and $\varepsilon_{xc}$ denote values at $r=s$. A prime means $\partial/\partial r$, and $D_l=s\phi_l'/\phi_l$ is the logarithmic derivative. $N_l(E)$ is the $l$-projected density of states per atom for both spins, and $E_F$ is the Fermi energy.

**Pressure formula.** The pressure is $P=\sum_lP_l$, with

$$3P_lV=\int^{E_F}\!dE\,N_l(E)\,s\phi_l^2\left[(D_l-l)(D_l+l+1)+s^2(E-\varepsilon_{xc})\right].\tag{1}$$

**Band-centre and bonding terms.** Define the band centre $C_l$ by $D_l(C_l)=-l-1$ and the band mass by $\mu_l=2/[s^3\phi_l^2(C_l,s)]$. Let the band hold $n_l$ electrons of mean energy $\bar E_l$. To first order in $E-C_l$,

$$3P_lV=\underbrace{\frac{2n_l(C_l-\varepsilon_{xc})}{\mu_l}}_{\text{band centre}}+\underbrace{b_l\,n_l(\bar E_l-C_l)}_{\text{bonding}},\tag{2}$$

$$b_l=2l+1+\frac{2}{\mu_l}\left[1+\gamma_l(C_l-\varepsilon_{xc})\right],\qquad \gamma_l=\left.\frac{\partial\ln\phi_l^2}{\partial E}\right|_{C_l}.\tag{3}$$

The bonding term takes the short form $(2l+1)\,n_l(\bar E_l-C_l)$ when the last term of $b_l$ is small against $2l+1$. A sufficient condition is $C_l=\varepsilon_{xc}$ together with $\mu_l\gg2/(2l+1)$.

## Problem 1. Response of the logarithmic derivative

*Show that at fixed $s$ small changes $\delta E$ and $\delta v(r)$ give*

$$\delta D_l=\frac{1}{s\phi_l^2}\left[\int_0^s\delta v\,\phi_l^2(E,r)\,r^2dr-\delta E\right].\tag{4}$$

**Solution.** The function $u=r\phi_l(E,r)$ obeys

$$u''=\left[v+\frac{l(l+1)}{r^2}-E\right]u.\tag{5}$$

Vary (5), multiply by $u$, and subtract $\delta u$ times (5):

$$(u\,\delta u'-u'\,\delta u)'=(\delta v-\delta E)\,u^2.$$

The bracket on the left vanishes at the origin and equals $u^2\,\delta(u'/u)$ at $s$. Integration, with $D_l=su'/u-1$ and $u^2(s)=s^2\phi_l^2$, gives (4). In particular, $\partial D_l/\partial E=-1/(s\phi_l^2)$.

## Problem 2. Moving the boundary

*Freeze the potential and continue it smoothly beyond $s$. Show that an energy defined by a fixed value of $D_l$ moves at the rate*

$$p_l(E)\equiv-\left(\frac{\partial E}{\partial\ln s}\right)_{D_l}=s\phi_l^2\left[(D_l-l)(D_l+l+1)+s^2\big(E-v(s)\big)\right].\tag{6}$$

**Solution.** By (5), $y=u'/u$ satisfies $y'=v+l(l+1)/r^2-E-y^2$. Since $D_l+1=sy(s)$, at fixed energy

$$\frac{\partial D_l}{\partial\ln s}=(D_l+1)-(D_l+1)^2+l(l+1)-s^2\big(E-v(s)\big).$$

The first three terms add up to $-(D_l-l)(D_l+l+1)$. Holding $D_l$ fixed requires $p_l=(\partial D_l/\partial\ln s)/(\partial D_l/\partial E)$, and the denominator from Problem 1 gives (6).

## Problem 3. From partial waves to bands

*Let the bands be given by the tail-cancellation condition for muffin-tin orbitals with zero kinetic energy outside the spheres,*

$$\sum_{l'm'}\left[F_l\,\delta_{ll'}\delta_{mm'}-S_{lm,l'm'}(\mathbf k)\right]a_{l'm'}=0,\qquad F_l=2(2l+1)\frac{D_l+l+1}{D_l-l}.$$

*The Hermitian structure matrix $S$ depends neither on energy nor on $s$ when $\mathbf k$ scales with the Brillouin zone. Show that the sum $E_b$ of occupied levels per atom obeys, in a frozen potential,*

$$-\frac{\partial E_b}{\partial\ln s}=\sum_l\int^{E_F}\!dE\,N_l\,p_l.\tag{7}$$

**Solution.** Vary the condition for a non-degenerate level and multiply from the left by $a^\dagger$. The term containing $\delta a$ drops out, leaving $\sum_{lm}|a_{lm}|^2\delta F_l=0$.

Let $\delta E_l$ be the energy shift that would keep $D_l$ fixed under the perturbation. Then $\delta F_l=(\partial F_l/\partial E)(\delta E-\delta E_l)$, so

$$\delta E=\sum_lw_l\,\delta E_l,\qquad w_l=\frac{\sum_m|a_{lm}|^2\,\partial F_l/\partial E}{\sum_{l'm'}|a_{l'm'}|^2\,\partial F_{l'}/\partial E}.$$

For a change of potential, (4) gives $\delta E_l=\int_0^s\delta v\,\phi_l^2r^2dr$. Comparison with first-order perturbation theory identifies $w_l$ as the fraction of the level's charge in channel $l$, and $N_l$ is the density of states weighted with $w_l$. Hence

$$\frac{\delta E_b}{\delta v(\mathbf r)}=\rho(r)=\frac1{4\pi}\sum_l\int^{E_F}\!dE\,N_l\,\phi_l^2(E,r).\tag{8}$$

For a change of radius, $\delta E_l=-p_l\,\delta\ln s$, and summing over occupied levels gives (7). Changes of occupation contribute nothing at first order, because they move electrons between levels at $E_F$ at fixed total number.

## Problem 4. The pressure of a neutral sphere

*Prove (1) from the total energy per atom,*

$$U=E_b[v]-\int\rho v\,d^3r+U_{es}[\rho]+\int\rho\,\varepsilon_{xc}(\rho)\,d^3r.$$

*The integrals run over the sphere, and $U_{es}$ is the electron–nucleus plus Hartree energy.*

**Solution.** Treat $v$ and $\rho$ as independent. At self-consistency $U$ is stationary in $v$ by (8). It is stationary in $\rho$ because $v=v_{es}+d(\rho\varepsilon_{xc})/d\rho$, where

$$v_{es}(r)=\frac{\delta U_{es}}{\delta\rho}=-\frac{2Z}{r}+2\int\frac{\rho(r_1)}{|\mathbf r-\mathbf r_1|}\,d^3r_1.$$

Both functions may therefore be frozen while the boundary moves. The last three terms of $U$ then change through the added shell of volume $4\pi s^2ds$. With $3PV=-dU/d\ln s$ and (7),

$$3PV=\sum_l\int^{E_F}\!dE\,N_l\,p_l+4\pi s^3\rho(s)\left[v(s)-v_{es}(s)-\varepsilon_{xc}\right].$$

Neutrality gives $v_{es}(s)=-2Z/s+2Z/s=0$, which also fixes the zero of energy. By (8), the surface term adds $s^3\phi_l^2\,[v(s)-\varepsilon_{xc}]$ to each $p_l$. This replaces $v(s)$ in (6) by $\varepsilon_{xc}$ and proves (1).

## Problem 5. Expansion about the band centre

*Derive (2) and (3). Show also that, if $v(s)=\varepsilon_{xc}$, then in a frozen potential*

$$\frac{2(C_l-\varepsilon_{xc})}{\mu_l}=-\frac{dC_l}{d\ln s},\qquad b_l=-\frac{d\ln[s\phi_l^2(C_l,s)]}{d\ln s}.\tag{9}$$

**Solution.** To first order, Problem 1 gives

$$E-C_l=-(D_l+l+1)\,s\phi_l^2(C_l,s).\tag{10}$$

At the centre $D_l-l=-(2l+1)$, so the two parts of the integrand of (1) become

$$s\phi_l^2(D_l-l)(D_l+l+1)\simeq(2l+1)(E-C_l),$$

$$s^3\phi_l^2(E-\varepsilon_{xc})\simeq\frac{2}{\mu_l}\Big\{C_l-\varepsilon_{xc}+\left[1+\gamma_l(C_l-\varepsilon_{xc})\right](E-C_l)\Big\}.$$

Integrating with $n_l=\int N_l\,dE$ and $n_l\bar E_l=\int EN_l\,dE$ over the occupied part of the band gives (2) and (3).

If $v(s)=\varepsilon_{xc}$, the two parts add up to $p_l(E)$. Its value at $C_l$ is the first relation in (9). Differentiating (10) at fixed $D_l$ shows that $p_l(E)-p_l(C_l)$ equals $-(E-C_l)\,d\ln(s\phi_l^2)/d\ln s$, which is the second.

For $v(s)=\varepsilon_{xc}$, the band-centre term thus measures the shift of the band in the frozen potential, and the bonding term its broadening. For $b_l>0$ and $\bar E_l<C_l$ the bonding term is attractive.

## Problem 6. s–d transfer in a model of compressed caesium

*Take a model alkali metal with one valence electron per atom in unhybridised s ($l=0$) and d ($l=2$) bands. Its parameters are assumed, and the results are the model's, not those of caesium itself.*

- *The s waves are excluded from a hard core of assumed radius $r_c$ = 3 $a_0$ and are free outside it. The d waves are free throughout the sphere.*
- *The electrostatic energy is omitted, and $\varepsilon_{xc}$ is a constant taken as the energy zero. Thus $U=E_b$ and $v(s)=\varepsilon_{xc}=0$.*
- *The numbers of electrons that fit below a given logarithmic derivative are assumed to be $\nu_0=(-D_0)^{3/2}$ for $-1\le D_0\le0$ and $\nu_2=5(1+F_2/S_0)$ for $|F_2|\le S_0$, with an assumed $S_0$ = 12.*

*Find the band parameters and the radii at which the transfer begins and ends.*

**Solution.** The proofs of Problems 1–3 hold channel by channel, with the lower limit $r_c$ for the s wave because $u(r_c)=0$. Put $E=k^2$ and $x=ks$.

For the s band $u\propto\sin k(r-r_c)$, so $D_0=x\cot k(s-r_c)-1$. The centre lies at $k(s-r_c)=\pi/2$, where $s\phi_0^2=2/[s(s-r_c)]$. With (9),

$$C_0=\frac{\pi^2}{4(s-r_c)^2},\qquad\mu_0=1-\frac{r_c}{s},\qquad b_0=1+\frac1{\mu_0}.$$

For the d band $\phi_2(E,r)\propto j_2(kr)$, a spherical Bessel function, so $D_2=xj_1(x)/j_2(x)-3$. Fixed $D_2$ means fixed $x$, whence $p_2=2E$ and

$$C_2=\frac{x_c^2}{s^2},\qquad\mu_2=1,\qquad b_2=2.$$

Here $x_c$ = 4.49 is the first positive zero of $j_1$. The short form would put 5 in place of $b_2=2$, so this broad band needs the full coefficient (3).

The logarithmic rates at which the centres rise under compression are $2/\mu_0$ for the s band and 2 for the d band. Since $\mu_0<1$, the ratio $C_0/C_2$ rises under compression.

The d band starts at $F_2=-S_0$, that is at $x_a$ = 3.51. While it is empty, $\nu_0=1$ places $E_F$ at $C_0$. Transfer begins when $C_0=x_a^2/s^2$, at the radius $s_a$.

The d band holds one electron at $x_b$ = 3.66. Transfer ends when the s-band bottom, $D_0=0$, reaches that level, at the radius $s_b$. The two conditions give

$$s_a=\frac{r_c}{1-\pi/(2x_a)},\qquad s_b=\frac{r_c}{1-(\arctan x_b)/x_b}.$$

Thus $s_a$ = 5.43 $a_0$ and $s_b$ = 4.66 $a_0$, and the volume at the end is 0.632 times that at the onset.

## Problem 7. Pressure during the transfer

*Evaluate (1) and (2) for this model at $s$ = 5.3, 5.0 and 4.7 $a_0$. Compare with the pressure obtained if the electron is kept in the s band, and decide whether uniform compression is stable.*

**Solution.** The Fermi energy solves $\nu_0+\nu_2=1$, and $n_l=\nu_l(E_F)$. Since $N_l=d\nu_l/dE$, Problem 1 gives $N_l\,s\phi_l^2=-d\nu_l/dD_l$. Equation (1) and the mean energies become

$$3P_lV=-\int^{E_F}\frac{d\nu_l}{dD_l}\left[(D_l-l)(D_l+l+1)+s^2E\right]dE,\qquad n_l\bar E_l=n_lE_F-\int^{E_F}\nu_l\,dE,$$

with each integral starting at the bottom of its band. Numerical integration gives the following values, with pressures in GPa.

| Quantity | $s$ = 5.3 $a_0$ | $s$ = 5.0 $a_0$ | $s$ = 4.7 $a_0$ |
|---|---|---|---|
| d occupation $n_2$ | 0.19 | 0.62 | 0.98 |
| s band, centre term | 13.73 | 11.01 | 1.04 |
| s band, bonding term | -1.74 | -1.81 | -0.21 |
| d band, centre term | 2.12 | 9.36 | 20.21 |
| d band, bonding term | -0.82 | -3.51 | -7.37 |
| Sum of terms, from (2) | 13.29 | 15.05 | 13.66 |
| $P$ from (1) | 13.33 | 15.10 | 13.67 |
| $P$ from (1) with $n_0=1$ imposed | 15.14 | 26.19 | 48.88 |

At all three radii the expansion (2) agrees with (1) to within 1 %. The centre terms are repulsive and the bonding terms attractive. The transfer lowers the pressure below that of the pure s metal.

From the first radius to the second the pressure rises, but from the second to the third it falls. The bulk modulus $-V\,dP/dV$ is therefore negative somewhere in the latter interval, and uniform compression is unstable there. Below $s_b$ all occupied levels scale as $s^{-2}$, and the pressure rises again as $s^{-5}$. At fixed crystal structure, the s–d transfer thus drives the model through a first-order volume collapse.